# High-temperature isotope effect in silane decomposition from harmonic transition-state theory

## Result and conventions

For the eliminations

$$\mathrm{SiH_4\to SiH_2+H_2},\qquad \mathrm{SiD_4\to SiD_2+D_2},$$

harmonic transition-state theory without tunnelling gives, in the high-pressure limit,

$$\frac{k_H}{k_D}\longrightarrow\frac{\nu^\ddagger_H}{\nu^\ddagger_D}\qquad\text{as}\quad \frac{h\nu}{k_BT}\to0 .\tag{1}$$

Here $\nu^\ddagger>0$ is the magnitude of the imaginary frequency at the saddle point. The subscripts H and D mark the two isotopologues.

Both move on the same Born-Oppenheimer surface and pass the same saddle, at height $V$ above the minimum. Recrossing is neglected. High pressure means that collisions keep the reactant in thermal equilibrium up to and above the barrier.

The Teller-Redlich product rule does not by itself produce (1). It relates frequencies to masses and moments of inertia at any temperature. The result follows when the vibrations also become classical. The first derivation uses the rule; the second does without it.

## First derivation: partition functions

### The product rule

Let $F$ be the Cartesian Hessian at a stationary point of a nonlinear molecule with $N$ atoms. Let $M$ be the diagonal mass matrix, with each atomic mass $m_a$ repeated three times. The squared angular frequencies are the nonzero eigenvalues $\lambda_i$ of

$$K=M^{-1/2}FM^{-1/2}.$$

The six columns of $B$ are the rigid displacements: three translations $\mathbf e_k$ and three rotations $\mathbf e_k\times\mathbf r_a$. They cost no energy to second order at a stationary point, so $FB=0$. I assume that $F$ has no other null vectors. Define $G=B^TMB$.

To extract the product of the nonzero eigenvalues, lift the zeros by a small $\varepsilon$:

$$K_\varepsilon=M^{-1/2}(F+\varepsilon BB^T)M^{-1/2}.$$

Its determinant can be found in two ways. First, $F$ acts in the space orthogonal to the columns of $B$, while $BB^T$ acts in their span. Hence

$$\det K_\varepsilon=\frac{\varepsilon^6\,\det{}'F\,\det(B^TB)}{\det M},\tag{2}$$

where $\det{}'F$ is the product of the nonzero eigenvalues of $F$.

Second, the columns of $N_0=M^{1/2}BG^{-1/2}$ are orthonormal and satisfy $KN_0=0$. In the basis of vibrational eigenvectors and $N_0$, the vibrational block of $K_\varepsilon$ is $\mathrm{diag}(\lambda_i)+O(\varepsilon)$. The rigid block is

$$\varepsilon N_0^TM^{-1/2}BB^TM^{-1/2}N_0
=\varepsilon G^{-1/2}(B^TB)^2G^{-1/2}.$$

The off-diagonal blocks are $O(\varepsilon)$ and change the determinant only at relative order $\varepsilon$. Thus

$$\det K_\varepsilon=\varepsilon^6\frac{[\det(B^TB)]^2}{\det G}
\prod_i\lambda_i+O(\varepsilon^7).\tag{3}$$

Equating the $\varepsilon^6$ terms of (2) and (3) gives

$$\prod_i\lambda_i=C\,\frac{\det G}{\det M},\qquad
C=\frac{\det{}'F}{\det(B^TB)}.\tag{4}$$

$C$ contains no masses. Taking rotations about the centre of mass makes the translation-rotation block of $G$ vanish. The translational block is $M_{tot}$ times the unit matrix, and the rotational block is the inertia tensor. Therefore

$$\det G=M_{tot}^3I_aI_bI_c .$$

Moving the rotation origin adds translation columns to rotation columns, a transformation of unit determinant, so $C$ is unaffected by the isotope-dependent centre of mass.

Write $J=I_aI_bI_c$. For four hydrogens replaced by deuterium, (4) becomes

$$\prod_i\frac{\nu_{i,H}}{\nu_{i,D}}=
\left(\frac{M_H}{M_D}\right)^{3/2}
\left(\frac{J_H}{J_D}\right)^{1/2}
\left(\frac{m_D}{m_H}\right)^6,\tag{5}$$

where $M_H,M_D$ are total masses and $m_H,m_D$ are atomic masses. At the saddle one eigenvalue is negative in both isotopologues. The signs cancel in the ratio, and $\nu^\ddagger$ belongs to the product.

### Insertion into the rate

Transition-state theory states

$$k=\frac{k_BT}{h}\frac{Q^\ddagger}{Q}e^{-V/k_BT}.\tag{6}$$

$Q^\ddagger$ omits the unstable mode. Both vibrational partition functions include zero-point energy:

$$Q_{vib}=\prod_i\frac{1}{2\sinh(u_i/2)},\qquad u_i=\frac{h\nu_i}{k_BT}.$$

Translation contributes $M_{tot}^{3/2}$ and classical rigid rotation contributes $J^{1/2}$. The reactant and saddle have the same total mass, so translation cancels within each rate. The barrier factor and symmetry numbers cancel between isotopologues.

When all $u_i\to0$, $2\sinh(u_i/2)\to u_i$. The factors $h/k_BT$ cancel in the isotope ratio, which leaves

$$\frac{k_H}{k_D}\to
\left(\frac{J^\ddagger_HJ_D}{J^\ddagger_DJ_H}\right)^{1/2}
\frac{\prod_{react}(\nu_H/\nu_D)}
{\prod_{real}^{\ddagger}(\nu_H/\nu_D)}.\tag{7}$$

The denominator contains the real saddle frequencies. Multiply numerator and denominator by $\nu_H^\ddagger/\nu_D^\ddagger$ to complete the saddle product:

$$\frac{k_H}{k_D}\to\frac{\nu_H^\ddagger}{\nu_D^\ddagger}
\left(\frac{J^\ddagger_HJ_D}{J^\ddagger_DJ_H}\right)^{1/2}
\frac{\prod_{react}(\nu_H/\nu_D)}
{\prod_{all}^{\ddagger}(\nu_H/\nu_D)} .$$

By (5), the quotient of products is $(J_HJ_D^\ddagger/J_DJ_H^\ddagger)^{1/2}$, because the mass factors are common. It cancels the rotational factor and gives (1).

### Approach to the limit

Keep the quantum vibrations and write $s(u)=\sinh(u/2)/(u/2)$. The same cancellation gives, within the harmonic model,

$$\frac{k_H}{k_D}=\frac{\nu_H^\ddagger}{\nu_D^\ddagger}
\prod_{react}\frac{s(u_H)}{s(u_D)}
\prod_{real}^{\ddagger}\frac{s(u_D)}{s(u_H)}.\tag{8}$$

Since $\ln s(u)=u^2/24+O(u^4)$,

$$\ln\frac{k_H/k_D}{\nu_H^\ddagger/\nu_D^\ddagger}
=\frac{A}{T^2}+O(T^{-4}),\tag{9}$$

$$A=\frac{\hbar^2}{24k_B^2}\left[
\sum_{react}(\omega_H^2-\omega_D^2)
-\sum_{real}^{\ddagger}(\omega_H^2-\omega_D^2)\right].$$

The sum of all eigenvalues is $\mathrm{tr}\,K=\sum_a\mathrm{tr}\,F_{aa}/m_a$. The silicon term cancels between isotopologues. At the saddle, the real-mode sum equals the trace plus $|\omega^\ddagger|^2$. Let $\Delta_F$ be the trace of the hydrogen blocks of $F$ at the minimum minus that at the saddle. Then

$$A=\frac{\hbar^2}{24k_B^2}\left[
\left(\frac1{m_H}-\frac1{m_D}\right)\Delta_F
-\left(|\omega_H^\ddagger|^2-|\omega_D^\ddagger|^2\right)\right].\tag{10}$$

A positive $A$ means that the ratio approaches its limit from above. The Wigner tunnelling factor, $1+(u^\ddagger)^2/24$, adds the last bracket back at this order. It therefore changes $A$ but not the limit.

At the opposite end, $u_i\gg1$ for the real modes, $Q_{vib}$ reduces to its zero-point factor. If rotation is still classical and tunnelling is still omitted,

$$\frac{k_H}{k_D}\simeq
\left(\frac{J_H^\ddagger J_D}{J_D^\ddagger J_H}\right)^{1/2}
e^{(E_{0,D}-E_{0,H})/k_BT}.\tag{11}$$

Here $E_0$ is $V$ plus the change in zero-point energy. The isotope effect now has an activation energy, which is absent from (1). Neglecting tunnelling becomes untenable as this cold limit is pursued.

## Second derivation: classical flux

Start now with classical particles and no normal-mode partition functions. Let $s=0$ separate reactant from product, with $\dot s>0$ towards product. The equilibrium one-way flux divided by the reactant population is

$$k=\frac{\int dp\,dr\,\delta(s)\,\dot s\,\theta(\dot s)e^{-H/k_BT}}
{\int_{react}dp\,dr\,e^{-H/k_BT}}.\tag{12}$$

Near the saddle let $c$ be the Cartesian gradient of $s$. Then $\dot s=c^TM^{-1}p$ is a Gaussian variable of variance $k_BT\,c^TM^{-1}c$. Its mean positive part is $\sqrt{k_BT\,c^TM^{-1}c/2\pi}$. The remaining momentum integrals cancel in (12).

For the positions, separate rigid motion from internal displacements $\xi$ obeying $B^T\xi=0$. This condition contains no masses. At leading order about the saddle, the integral over overall position and orientation supplies a Jacobian which also contains no masses. Let $\tilde F$ be $F$ restricted to the $n=3N-6$ internal directions, and take $s=c^T\xi$. The required surface integral is

$$Z_s=\int d^n\xi\,\delta(c^T\xi)
e^{-\xi^T\tilde F\xi/2k_BT}.$$

Choose the first axis along $c$. The delta function gives $1/|c|$, and the other axes give a Gaussian integral with matrix $\tilde F_\perp$. The cofactor formula for an inverse matrix gives

$$\det\tilde F_\perp=\det\tilde F\,
\frac{c^T\tilde F^{-1}c}{|c|^2}.$$

Consequently

$$Z_s=\frac{(2\pi k_BT)^{(n-1)/2}}
{\sqrt{|\det\tilde F|\,|c^T\tilde F^{-1}c|}}.\tag{13}$$

Both quantities inside absolute values are negative for the surface chosen next.

Let $e$ be the unstable mode, $Fe=-(\omega^\ddagger)^2Me$, and choose $c=Me$. This vector is orthogonal to rigid motions because $e^TMB=0$. Let $P$ project onto the internal space. Since $F$ ignores rigid displacements, $\tilde F(Pe)=-(\omega^\ddagger)^2c$, so

$$c^T\tilde F^{-1}c=-\frac{c^TPe}{(\omega^\ddagger)^2}
=-\frac{e^TMe}{(\omega^\ddagger)^2},\qquad
c^TM^{-1}c=e^TMe .$$

We used $c^TP=c^T$. Multiplying the mean velocity by (13), the normalization of $e$ cancels:

$$\sqrt{\frac{k_BT\,c^TM^{-1}c}{2\pi}}\,Z_s
=\frac{\omega^\ddagger}{2\pi}
\frac{(2\pi k_BT)^{n/2}}{\sqrt{|\det\tilde F|}}.\tag{14}$$

Apart from $\omega^\ddagger$, nothing on the right depends on mass. The reactant configuration integral is also independent of mass, because the potential is the same. The rigid-motion Jacobian and the number of equivalent saddles are common. Dividing the two rates gives (1) again.

The choice $c=Me$ minimizes the harmonic flux. To see this, put $y=M^{-1/2}c$ and expand it in normal modes, with $y_\ddagger$ along the unstable one. Then

$$|c^T\tilde F^{-1}c|=
\frac{y_\ddagger^2}{(\omega^\ddagger)^2}-\sum_{real}\frac{y_i^2}{\omega_i^2}
\le\frac{y^Ty}{(\omega^\ddagger)^2}$$

for surfaces on which the Gaussian integral converges. The frequency factor in the flux is $\sqrt{y^Ty/|c^T\tilde F^{-1}c|}$, so it cannot fall below $\omega^\ddagger$. The two isotopologues generally have differently oriented optimal surfaces.

## What each derivation assumes

Both use a common potential, thermal reactants, negligible recrossing and a harmonic saddle region. The first treats the reactant as a harmonic rigid rotor too. In return, it keeps quantum vibrations and gives the corrections (8)–(11).

The second is classical from the start and cannot describe that approach. It does not require a harmonic reactant: any anharmonic reactant configuration integral is still the same for both isotopologues. Reactant anharmonicity therefore does not alter the classical ratio, although it can alter each rate and the quantum corrections. The harmonic approximation at the saddle remains essential to (14).

There is also a bound. The unstable eigenvalue has magnitude

$$|\lambda^\ddagger|=\max_x\frac{-x^TFx}{x^TMx}.$$

For every $x$, $x^TM_Hx\le x^TM_Dx\le(m_D/m_H)x^TM_Hx$, where $M_H,M_D$ here denote mass matrices. Comparing the maxima gives

$$1\le\frac{\nu_H^\ddagger}{\nu_D^\ddagger}\le\sqrt{\frac{m_D}{m_H}}.\tag{15}$$

The upper bound is reached if silicon does not move in the unstable mode, since the kinetic mass then scales by $m_D/m_H$.

## A computed silane saddle

The geometries and Hessians are restricted Hartree-Fock results in the 3-21G basis with one added d shell on silicon. They omit electron correlation. At the saddle the departing hydrogens are 1.09 Å apart and lie 1.63 and 1.51 Å from silicon. Short downhill paths on its two sides change their separation to 0.71 and 1.99 Å, respectively towards molecular hydrogen and towards silane. These fixed-length steps show only the direction: the first overshoots the bond length of free H$_2$ at this level, 0.735 Å.

The imaginary magnitudes are 1635.4 and 1182.3 cm$^{-1}$, so

$$\frac{\nu_H^\ddagger}{\nu_D^\ddagger}
=\frac{1635.4}{1182.3}=1.383.$$

This is close to the upper bound 1.414. The digits belong to this level of theory. With the saddle optimized at MP2/6-31G(d,p) the magnitudes fall by about a quarter, to 1236 and 897 cm$^{-1}$, while their ratio moves only to 1.378. The complete frequency products have H/D ratios 18.879 for silane and 19.602 for the saddle. Equation (5), evaluated from masses and geometries, gives the same numbers to the printed digits.

The cancellation in (7) can be followed numerically. The real saddle modes have product ratio $19.602/1.383=14.17$, and the rotational factor is $0.36753/0.35396=1.038$. Thus

$$1.038\times\frac{18.879}{14.17}=1.383.$$

Leaving out rotation would give 1.332.

At finite temperature the harmonic ratio is 1.859 at 700 K, 1.628 at 1000 K, 1.412 at 3000 K and 1.386 at 10000 K. With MP2/6-31G(d,p) geometries and Hessians the first two values become 1.80 and 1.60, so the second decimal is not converged. Equation (10) gives $A=1.893\times10^5$ K$^2$. The slope of the logarithm in (9) against $T^{-2}$, calculated from full rates at 20000 and 40000 K, is $1.892\times10^5$ K$^2$. At 1000 K the leading term alone would predict

$$1.383\,e^{0.1893}=1.67,$$

slightly above the full harmonic value, so higher terms matter there.

The ratio is within 1 percent of its limit above about 4350 K. Nine classical oscillators then have mean energy $9k_BT=3.37$ eV, compared with a computed classical barrier of 2.85 eV. The latter is an MP2/6-31G(d,p) single-point value at the Hartree-Fock geometries. A harmonic, thermally equilibrated silane molecule is not a credible description at that temperature. The limit is a property of the model, not a practical operating regime.

## Deposition conditions

Take 1000 K and 1 Torr of hydrogen carrier gas, with a chosen collision diameter of 0.4 nm. These are plausible conditions for low-pressure silicon deposition, though reactors cover a wide range. Under them the high-pressure assumption fails badly.

To size the failure, let each collision restore thermal equilibrium. At vibrational energy $E$ above the reactant zero-point level, the reaction rate is

$$k(E)=L R_J\frac{W^\ddagger(E-E_0)}{h\rho(E)} .$$

Here $L=12$ is the path degeneracy, $R_J=(J^\ddagger/J)^{1/2}$, $W^\ddagger$ counts accessible saddle states and $\rho$ is the reactant density of states. If $f(E)$ is the thermal energy distribution and $\Omega$ the collision rate, steady balance between activation and loss gives

$$k_{uni}=\int_{E_0}^{\infty}dE\,f(E)\frac{\Omega\,k(E)}{\Omega+k(E)} .\tag{16}$$

For $\Omega\gg k(E)$ this is the high-pressure rate. For $\Omega\ll k(E)$ it becomes $\Omega$ times the population above threshold; the count $W^\ddagger$ drops out, and the saddle enters only through $E_0$. Tunnelling is still omitted.

The calculated rates at 1 Torr are $0.0215$ s$^{-1}$ for SiH$_4$ and $0.0563$ s$^{-1}$ for SiD$_4$. They are 0.44 and 1.9 percent of their high-pressure values. Their ratio is

$$\frac{0.0215}{0.0563}=0.38,$$

instead of 1.63. Without tunnelling, the isotope effect has reversed. The low-pressure limit is 0.35, while the collision rates differ by only 0.3 percent. The reversal thus comes from the larger thermal fraction of SiD$_4$ above threshold, despite its slightly higher $E_0$: 2.752 against 2.719 eV.

This reversal is itself a quantum vibrational effect. For nine classical harmonic oscillators the distribution of $x=E/k_BT$ is $x^8e^{-x}/8!$, which contains no mass. With the common classical threshold $V$, the low-pressure ratio would tend to the collision-rate ratio, 1.003, and not to (1).

Two other errors can be sized in the high-pressure ratio. At 1000 K the Wigner factors are 1.231 and 1.121, raising the high-pressure ratio from 1.63 to 1.79; a parabolic-barrier estimate, which ignores the finite barrier height on the product side, gives 1.83. Both use the Hartree-Fock imaginary frequencies; the MP2 ones give Wigner factors 1.132 and 1.069 and raise the ratio only from 1.60 to 1.69. Reducing all frequencies by 10 percent gives 1.58 without tunnelling. Uniform scaling leaves the limiting frequency ratio unchanged, but a better electronic calculation need not scale all frequencies equally.

These tunnelling factors do not carry over to 1 Torr. Near the low-pressure limit a molecule above threshold usually reacts before its next collision. A tunnelling probability well below one can then let molecules below $E_0$ react, and those within 1000 cm$^{-1}$ below it are about twice as numerous as all those above. SiH$_4$ gains more than SiD$_4$: its imaginary frequency is larger, and its $k(E)$ near threshold exceeds the collision rate by a wider margin. Tunnelling would therefore raise the ratio 0.38. How far it rises depends on the barrier height seen from the products, because no reaction occurs below the product level. An Eckart barrier with the Hartree-Fock imaginary frequencies, and the same product-side height for both isotopologues, gives 0.46, 0.63, 0.82 and 0.94 for heights of 500, 1000, 2000 and 4000 cm$^{-1}$. The reversal shrinks over this range but is not removed. The classical height at MP2/6-31G(d,p) is roughly 1400 cm$^{-1}$ before zero-point energy and is sensitive to the level of theory; the smaller MP2 imaginary frequencies would reduce the rise.

The absolute rates are less secure. Lowering the barrier by 0.2 eV would multiply a high-pressure rate by about $e^{0.2/0.0862}\approx10$ at 1000 K. A measured activation energy does not settle the barrier directly, because it differs from $E_0$ and falls as the pressure is lowered. Real collisions transfer limited energy, and silane also reacts on surfaces. The state counts are harmonic, and rotational energy is not counted towards the threshold, which also affects the second digit of the ratio. The value 0.38 is therefore an estimate for the gas-phase step under strong collisions and without tunnelling, not a prediction of the film-growth isotope effect. The remaining values are in the numerical output.

## Numbers as computed

```
Geometries, Hessians: RHF/3-21G + d(0.45) on Si
Barrier: single points in 6-31G(d,p)
Si-H in SiH4: 1.4726 angstrom
Saddle Si-Ha, Si-Hb: 1.6296 1.5149 angstrom
Saddle Ha-Hb: 1.0881 angstrom
Ha-Hb after short descents: 0.71 1.99 angstrom
Masses H, D, Si-28: 1.00783 2.01410 27.97693 u
SiH4 frequencies: 1024 1024 1024 1059 1059 2391 2391 2391 2404 cm^-1
Saddle H real: 846 872 1032 1137 1775 2274 2390 2403 cm^-1
Saddle H imaginary magnitude: 1635.4 cm^-1
SiD4 frequencies: 749 749 753 753 753 1700 1727 1727 1727 cm^-1
Saddle D real: 611 625 744 809 1279 1622 1711 1739 cm^-1
Saddle D imaginary magnitude: 1182.3 cm^-1
Largest rigid-motion residual: 0.74 cm^-1
Product H/D, SiH4: modes 18.87856, masses 18.87856
Product H/D, saddle: modes 19.60210, masses 19.60210
sqrt inertia-product ratio H/D, SiH4: 0.35396
sqrt inertia-product ratio H/D, saddle: 0.36753
Limit nu_H/nu_D: 1.3832
Upper bound sqrt(mD/mH): 1.4137
Classical-vibration k_H/k_D: 1.3832
k_H/k_D at 700 K, no tunnelling: 1.8589
k_H/k_D at 1000 K, no tunnelling: 1.6280
k_H/k_D at 1500 K, no tunnelling: 1.4958
k_H/k_D at 3000 K, no tunnelling: 1.4121
k_H/k_D at 10000 K, no tunnelling: 1.3859
A from traces: 1.8930e+05 K^2; from rates: 1.8920e+05 K^2
A with Wigner: 2.9942e+05 K^2; rates: 2.9926e+05 K^2
Within 1 percent of limit above: 4350 K (50 K grid)
9 kB T at that temperature: 3.37 eV
Classical barrier RHF, MP2: 3.325 2.845 eV
E0 for H, D: 2.719 2.752 eV
Deposition case: 1000 K, 1 Torr H2, collision diameter 0.4 nm
Wigner factors H, D: 1.231 1.121
k_H/k_D with Wigner: 1.788
Parabolic factors H, D: 1.274 1.132
k_H/k_D with parabolic tunnelling: 1.833
k_H/k_D, all frequencies times 0.9: 1.5837
Collision rate H, D: 1.622e+07 1.617e+07 s^-1
k_infinity H, D: 4.840e+00 2.973e+00 s^-1
k at 1 Torr H, D: 2.148e-02 5.632e-02 s^-1
k(1 Torr)/k_infinity H, D: 0.0044 0.0189
k_H/k_D at 1 Torr: 0.381
k_H/k_D in low-pressure limit: 0.351
```
